# Mott's estimate of the metallic donor density in silicon: test program

```python
"""Mott estimate for donors in silicon: n_c = (C / a_star)^3, with
a_star = a0 * eps_r / mass. C = 0.26 is the criterion constant and
mass = 0.26 is the effective mass in free-electron masses.
The value of C is compared with a Hubbard estimate (bandwidth = U)
and with the loss of the bound state in a screened Coulomb potential.
Effective atomic units: length a_star, energy Ha_star = 2 Ry_star.
x = donor spacing / a_star; t = hopping; g = number of valleys.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq, minimize
from scipy.spatial import cKDTree
from scipy.special import gamma
from pyscf import gto, scf, fci

# Inputs; silicon values are rough and rounded
mass, eps_r, C_mott = 0.26, 11.7, 0.26
mass_t, mass_l = 0.19, 0.92
binding_P = 45.0        # meV, rough phosphorus donor binding energy
measured_P = 4e18       # cm^-3, rough measured size for phosphorus
valleys = 6

a0_nm = sc.physical_constants["Bohr radius"][0] * 1e9
hartree_meV = sc.physical_constants["Hartree energy in eV"][0] * 1e3
a_star = a0_nm * eps_r / mass
ry_star = 0.5 * hartree_meV * mass / eps_r**2


def density(C, radius_nm):
    """Critical density in cm^-3."""
    return (C / (radius_nm * 1e-7))**3


def radial_ground(kinetic, potential, r):
    """Lowest s state of -kinetic*u'' + potential*u, with u = 0 at the ends."""
    h = r[1] - r[0]
    energy, vec = eigh_tridiagonal(
        2 * kinetic / h**2 + potential,
        np.full(len(r) - 1, -kinetic / h**2),
        select="i", select_range=(0, 0))
    return energy[0], np.abs(vec[:, 0])


# Donor scaling, tested by diagonalization in nm and meV
kin_phys = sc.hbar**2 / (2 * mass * sc.m_e) / sc.e * 1e3 * 1e18
coul_phys = sc.e / (4 * np.pi * sc.epsilon_0 * eps_r) * 1e3 * 1e9
r_nm = 0.01 * np.arange(1, 5001)
E_donor, u_donor = radial_ground(kin_phys, -coul_phys / r_nm, r_nm)
assert abs(-E_donor / ry_star - 1) < 1e-3
assert abs(r_nm[np.argmax(u_donor)] - a_star) < 0.02
n_mott = density(C_mott, a_star)
assert 1.25e18 < n_mott < 1.35e18


# Two-centre integrals of 1s orbitals
def pair_integrals(x):
    S = np.exp(-x) * (1 + x + x**2 / 3)
    K = np.exp(-x) * (1 + x)
    J = 1 / x - np.exp(-2 * x) * (1 + 1 / x)
    return S, K, J


def hopping(x):
    S, K, J = pair_integrals(x)
    return (K - S * J) / (1 - S**2)


# Direct quadrature in spheroidal coordinates, kinetic energy from gradients
x_test = 3.8
v, wv = np.polynomial.laguerre.laggauss(30)
eta, weta = np.polynomial.legendre.leggauss(40)
xi = (1 + v / x_test)[:, None]
ra, rb = x_test * (xi + eta) / 2, x_test * (xi - eta) / 2
vol = (2 * np.pi * x_test**3 / 8 * (xi**2 - eta**2)
       * (wv * np.exp(v) / x_test)[:, None] * weta)
orb_a, orb_b = np.exp(-ra) / np.sqrt(np.pi), np.exp(-rb) / np.sqrt(np.pi)
cos_ab = (ra**2 + rb**2 - x_test**2) / (2 * ra * rb)
nuc = -1 / ra - 1 / rb
S_num = np.sum(vol * orb_a * orb_b)
K_num = np.sum(vol * orb_a * orb_b / ra)
J_num = np.sum(vol * orb_a**2 / rb)
assert np.allclose([S_num, K_num, J_num], pair_integrals(x_test), atol=1e-7)
h_aa = np.sum(vol * orb_a**2 * (0.5 + nuc))
h_ab = np.sum(vol * orb_a * orb_b * (0.5 * cos_ab + nuc))
levels = eigh([[h_aa, h_ab], [h_ab, h_aa]], [[1, S_num], [S_num, 1]],
              eigvals_only=True)
assert abs((levels[1] - levels[0]) / 2 - hopping(x_test)) < 1e-6

# Same-site repulsion of two frozen 1s electrons
U_frozen = 5 / 8


def inner_charge(r):
    return quad(lambda s: 4 * s**2 * np.exp(-2 * s), 0, r)[0]


U_num = 2 * quad(lambda r: 4 * r * np.exp(-2 * r) * inner_charge(r), 0, 40)[0]
assert abs(U_num - U_frozen) < 1e-6


# Bandwidths from explicit periodic lattice matrices, in units of t,
# with the overlap between orbitals on different sites left out
def lattice_width(sites, offsets, period):
    index = {s: i for i, s in enumerate(sites)}
    H = np.zeros((len(sites), len(sites)))
    for s, i in index.items():
        for d in offsets:
            j = index[tuple((p + q) % period for p, q in zip(s, d))]
            H[i, j] -= 1
    return np.ptp(np.linalg.eigvalsh(H))


sc_sites = list(itertools.product(range(6), repeat=3))
sc_steps = [tuple(s * int(k == axis) for k in range(3))
            for axis in range(3) for s in (-1, 1)]
bcc_sites = [s for s in itertools.product(range(8), repeat=3)
             if len({p % 2 for p in s}) == 1]
bcc_steps = list(itertools.product((-1, 1), repeat=3))
assert abs(lattice_width(sc_sites, sc_steps, 6) - 12) < 1e-9
assert abs(lattice_width(bcc_sites, bcc_steps, 8) - 16) < 1e-9

# Hubbard estimate W = U
x_c = brentq(lambda x: 12 * hopping(x) - U_frozen, 3, 7)
C_hub = 1 / x_c
assert abs(C_hub - C_mott) < 0.01
x_bcc = brentq(lambda x: 16 * hopping(x) - U_frozen, 3, 7)
C_bcc = 2**(1 / 3) * np.sqrt(3) / 2 / x_bcc
t2_ratio = hopping(np.sqrt(2) * x_c) / hopping(x_c)
ck = np.cos(np.linspace(0, np.pi, 41))
cx, cy, cz = np.meshgrid(ck, ck, ck)
width_second = np.ptp(-2 * (cx + cy + cz)
                      - 4 * t2_ratio * (cx * cy + cy * cz + cz * cx))


# Large-basis hopping and relaxed U from scaled hydrogen systems
def hopping_converged(x):
    mol = gto.M(atom=[["H", (0, 0, 0)], ["H", (0, 0, x)]], unit="Bohr",
                basis="aug-cc-pvqz", charge=1, spin=1, verbose=0)
    h = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    e = eigh(h, mol.intor("int1e_ovlp"), eigvals_only=True)
    return (e[1] - e[0]) / 2


t_big = hopping_converged(x_c)
assert abs(hopping(x_c) / t_big - 1) < 0.15
C_big = 1 / brentq(lambda x: 12 * hopping_converged(x) - U_frozen,
                   3, 6, xtol=1e-5)
anion = gto.M(atom="H 0 0 0", charge=-1, spin=0,
              basis="aug-cc-pvqz", verbose=0)
mf = scf.RHF(anion).run()
E_anion = fci.FCI(mf).kernel()[0]
U_relaxed = E_anion + 1.0
assert 0.4 < U_relaxed < 0.5
C_relaxed = 1 / brentq(lambda x: 12 * hopping_converged(x) - U_relaxed,
                       3, 6, xtol=1e-5)


# Screened Coulomb threshold: zero-energy solution becomes flat outside
def outer_slope(kappa):
    r0 = 1e-5
    sol = solve_ivp(lambda r, y: [y[1], -2 * np.exp(-kappa * r) / r * y[0]],
                    (r0, 40), [r0 - r0**2, 1 - 2 * r0],
                    rtol=1e-9, atol=1e-12)
    return sol.y[1, -1]


kappa_c = brentq(outer_slope, 1.0, 1.4)
r_scr = 0.02 * np.arange(1, 4001)
for kappa, bound in ((1.1, True), (1.3, False)):
    E_scr, _ = radial_ground(0.5, -np.exp(-kappa * r_scr) / r_scr, r_scr)
    assert (E_scr < 0) == bound

# Fermi sphere by counting plane waves in a periodic box of unit side
m_cut = 30.3
m_int = np.arange(-31, 32)
mx, my, mz = np.meshgrid(m_int, m_int, m_int)
count = 2 * np.sum(mx**2 + my**2 + mz**2 < m_cut**2)
assert abs(count / ((2 * np.pi * m_cut)**3 / (3 * np.pi**2)) - 1) < 0.01


# Thomas-Fermi screening wave number from the finite-difference
# compressibility; this long-wavelength form is outside its range at the
# six-valley threshold, so the density printed there is not a prediction
def electron_density(mu, g):
    return g * (2 * mu)**1.5 / (3 * np.pi**2)


for g in (1, valleys):
    mu, step = 0.2, 1e-5
    slope_n = (electron_density(mu + step, g)
               - electron_density(mu - step, g)) / (2 * step)
    q_sq = (4 * (3 / np.pi)**(1 / 3) * g**(2 / 3)
            * electron_density(mu, g)**(1 / 3))
    assert abs(4 * np.pi * slope_n / q_sq - 1) < 1e-6


def C_screen(q, g):
    return q**2 * (np.pi / 3)**(1 / 3) / (4 * g**(2 / 3))


# Anisotropic donor orbital, lengths in bohr and energies in hartree
def ellipsoid_energy(p):
    a, b = p
    root = np.sqrt(a**2 - b**2)
    kinetic = (2 / (mass_t * a**2) + 1 / (mass_l * b**2)) / 6
    return kinetic - np.arcsin(root / a) / (root * eps_r)


fit = minimize(ellipsoid_energy, [47, 27], method="Nelder-Mead",
               options={"xatol": 1e-5, "fatol": 1e-13})
assert fit.success
a_perp, b_par = fit.x
grid = (np.arange(1000) + 0.5) * 0.01
rho, z = (a_perp * grid)[:, None], (b_par * grid)[None, :]
psi = np.exp(-np.sqrt((rho / a_perp)**2 + (z / b_par)**2))
d_rho, d_z = np.gradient(psi, rho[:, 0], z[0])
E_grid = np.sum(rho * (d_rho**2 / (2 * mass_t) + d_z**2 / (2 * mass_l)
                       - psi**2 / (eps_r * np.sqrt(rho**2 + z**2))))
E_grid /= np.sum(rho * psi**2)
assert abs(E_grid / fit.fun - 1) < 5e-3
E_aniso = -fit.fun * hartree_meV
a_aniso = (a_perp**2 * b_par)**(1 / 3) * a0_nm
assert E_aniso > ry_star and a_aniso < a_star
mass_mean = 3 / (2 / mass_t + 1 / mass_l)

# Central-cell well tuned to the rough phosphorus binding energy
r_cc = 0.005 * np.arange(1, 3001)
E_target = -0.5 * binding_P / ry_star
well_range = 0.1


def central_state(depth):
    return radial_ground(
        0.5, -1 / r_cc - depth * np.exp(-(r_cc / well_range)**2), r_cc)


depth_cc = brentq(lambda d: central_state(d)[0] - E_target, 0, 150)
u_cc = central_state(depth_cc)[1]
decay = np.sqrt(-2 * E_target)
i6 = np.argmin(abs(r_cc - 6))
log_slope = np.log(u_cc[i6 + 1] / u_cc[i6 - 1]) / (r_cc[i6 + 1] - r_cc[i6 - 1])
assert abs(-log_slope - (decay - 1 / (decay * r_cc[i6]))) < 0.01
tail_nm = a_star / decay
mean_r = np.sum(r_cc * u_cc**2) / np.sum(u_cc**2) * a_star
n_tail = density(C_mott, tail_nm)
n_mean = density(C_mott, mean_r / 1.5)
assert n_tail > n_mott and n_mean > n_mott

# Nearest neighbours among randomly placed donors
near_factor = gamma(4 / 3) * (4 * np.pi / 3)**(-1 / 3)
points = np.random.default_rng(4).random((20000, 3))
near = cKDTree(points, boxsize=1).query(points, k=2)[0][:, 1]
assert abs(near.mean() * 20000**(1 / 3) / near_factor - 1) < 0.015

# Thermal and Fermi energies at the predicted density; the Fermi energies
# use the isotropic mass, not the density-of-states mass of real valleys
spacing = n_mott**(-1 / 3) * 1e7
kT = sc.k * 300 / sc.e * 1e3
n_nm = n_mott * 1e-21
fermi_1 = kin_phys * (3 * np.pi**2 * n_nm)**(2 / 3)
fermi_6 = kin_phys * (3 * np.pi**2 * n_nm / valleys)**(2 / 3)

print(f"inputs: mass {mass} m_e, eps_r {eps_r}, C {C_mott}")
print(f"Bohr radius {a0_nm:.5f} nm; Hartree {hartree_meV:.1f} meV")
print(f"donor radius a* {a_star:.3f} nm; Ry* {ry_star:.2f} meV")
print(f"radial solver binding {-E_donor:.2f} meV")
print(f"Mott density {n_mott:.3e} cm^-3; spacing {spacing:.2f} nm")
print(f"density for C = 0.25: {density(0.25, a_star):.3e} cm^-3")
print(f"density for C 10% lower {density(0.9*C_mott, a_star):.2e} cm^-3")
print(f"density for C 10% higher {density(1.1*C_mott, a_star):.2e} cm^-3")
S_c, K_c, J_c = pair_integrals(x_c)
print(f"Hubbard: x_c {x_c:.3f}, C {C_hub:.4f} (dimensionless)")
print(f"at x_c: S {S_c:.4f}, K {K_c:.4f} Ha*, J {J_c:.4f} Ha*")
print(f"at x_c: t {hopping(x_c):.5f} Ha* = {2*ry_star*hopping(x_c):.2f} meV")
print(f"frozen U {U_frozen:.3f} Ha* = {2*ry_star*U_frozen:.2f} meV")
print(f"Hubbard density {density(C_hub, a_star):.3e} cm^-3")
print(f"large-basis t at x_c {t_big:.5f} Ha*")
print(f"C, large-basis t {C_big:.4f}; n {density(C_big, a_star):.2e} cm^-3")
print(f"hydrogen anion energy {E_anion:.4f} Ha; relaxed U {U_relaxed:.4f} Ha*")
print(f"C, large-basis t and relaxed U {C_relaxed:.4f}")
print(f"its density {density(C_relaxed, a_star):.2e} cm^-3")
print(f"C, bcc array {C_bcc:.4f}; n {density(C_bcc, a_star):.2e} cm^-3")
print(f"second-neighbour t2/t {t2_ratio:.3f}; bandwidth {width_second:.2f} t")
print(f"screening threshold q a* {kappa_c:.4f} (dimensionless)")
for label, q, g in (("q a* = 1, g = 1", 1, 1),
                    ("threshold, g = 1", kappa_c, 1),
                    ("threshold, g = 6", kappa_c, valleys)):
    C_val = C_screen(q, g)
    print(f"{label}: C {C_val:.4f}, n {density(C_val, a_star):.2e} cm^-3")
print(f"rough masses: transverse {mass_t}, longitudinal {mass_l} m_e")
print(f"harmonic mean mass {mass_mean:.4f} m_e")
print(f"ellipsoid radii {a_perp*a0_nm:.3f} and {b_par*a0_nm:.3f} nm")
print(f"ellipsoid mean radius {a_aniso:.3f} nm; binding {E_aniso:.2f} meV")
print(f"anisotropic density {density(C_mott, a_aniso):.2e} cm^-3")
print(f"rough phosphorus binding {binding_P:.0f} meV")
print(f"central-cell well range {well_range*a_star:.3f} nm")
print(f"central-cell well depth {depth_cc*2*ry_star/1000:.2f} eV")
print(f"central-cell tail {tail_nm:.3f} nm; density {n_tail:.2e} cm^-3")
print(f"central-cell mean radius {mean_r:.3f} nm")
print(f"hydrogenic mean radius {1.5*a_star:.3f} nm")
print(f"density from mean radius {n_mean:.2e} cm^-3")
print(f"random nearest-neighbour factor {near_factor:.4f}")
print(f"mean nearest-neighbour distance {near_factor*spacing:.2f} nm")
print(f"kT at 300 K {kT:.2f} meV")
print(f"Fermi energy: one valley {fermi_1:.2f}, six {fermi_6:.2f} meV")
print(f"rough measured phosphorus density {measured_P:.0e} cm^-3")
print(f"rough measured / Mott density {measured_P/n_mott:.1f}")
print(f"C required by rough measurement {measured_P**(1/3)*a_star*1e-7:.2f}")
print("every check passed")
```

Printed output:

```
inputs: mass 0.26 m_e, eps_r 11.7, C 0.26
Bohr radius 0.05292 nm; Hartree 27211.4 meV
donor radius a* 2.381 nm; Ry* 25.84 meV
radial solver binding 25.84 meV
Mott density 1.302e+18 cm^-3; spacing 9.16 nm
density for C = 0.25: 1.157e+18 cm^-3
density for C 10% lower 9.49e+17 cm^-3
density for C 10% higher 1.73e+18 cm^-3
Hubbard: x_c 3.833, C 0.2609 (dimensionless)
at x_c: S 0.2106, K 0.1046 Ha*, J 0.2603 Ha*
at x_c: t 0.05208 Ha* = 2.69 meV
frozen U 0.625 Ha* = 32.30 meV
Hubbard density 1.315e+18 cm^-3
large-basis t at x_c 0.05685 Ha*
C, large-basis t 0.2531; n 1.20e+18 cm^-3
hydrogen anion energy -0.5271 Ha; relaxed U 0.4729 Ha*
C, large-basis t and relaxed U 0.2312
its density 9.15e+17 cm^-3
C, bcc array 0.2588; n 1.28e+18 cm^-3
second-neighbour t2/t 0.293; bandwidth 12.68 t
screening threshold q a* 1.1906 (dimensionless)
q a* = 1, g = 1: C 0.2539, n 1.21e+18 cm^-3
threshold, g = 1: C 0.3599, n 3.45e+18 cm^-3
threshold, g = 6: C 0.1090, n 9.59e+16 cm^-3
rough masses: transverse 0.19, longitudinal 0.92 m_e
harmonic mean mass 0.2583 m_e
ellipsoid radii 2.436 and 1.397 nm
ellipsoid mean radius 2.024 nm; binding 29.61 meV
anisotropic density 2.12e+18 cm^-3
rough phosphorus binding 45 meV
central-cell well range 0.238 nm
central-cell well depth 3.89 eV
central-cell tail 1.805 nm; density 2.99e+18 cm^-3
central-cell mean radius 2.117 nm
hydrogenic mean radius 3.572 nm
density from mean radius 6.25e+18 cm^-3
random nearest-neighbour factor 0.5540
mean nearest-neighbour distance 5.07 nm
kT at 300 K 25.85 meV
Fermi energy: one valley 16.72, six 5.06 meV
rough measured phosphorus density 4e+18 cm^-3
rough measured / Mott density 3.1
C required by rough measurement 0.38
every check passed
```
